# Kinetic Monte Carlo under a Voltage Ramp and the Frozen-Rate Error

## One hop on a ramp

In some resistive memory cells, switching comes about when a few charged defects hop across barriers that the applied voltage lowers. Take first a single hop under a voltage \(V=\beta t\). The barrier falls linearly with voltage, so the hop rate grows exponentially. If the rate is \(R\) at the moment we begin to watch, then a time \(\tau\) later it is \(R\,e^{\tau/\theta}\), where \(\theta\) is the time in which the ramp multiplies the rate by \(e\).

Let \(S(\tau)\) be the probability that the hop has not yet happened. In a short time \(d\tau\) the surviving fraction loses \(S\,R\,e^{\tau/\theta}d\tau\), so
\[
\frac{dS}{d\tau}=-R\,e^{\tau/\theta}S,\qquad S(\tau)=\exp\!\left[-R\theta\left(e^{\tau/\theta}-1\right)\right].
\]
To draw a waiting time, set \(S=u\) with \(u\) uniform on \((0,1)\), and write \(\xi=-\ln u\), an exponential random number of mean one. With
\[
\varepsilon=\frac{1}{R\theta}
\]
the equation \((e^{\tau/\theta}-1)/\varepsilon=\xi\) gives
\[
\tau=\theta\ln(1+\varepsilon\xi).
\]
Freezing the rate at its initial value gives instead \(\tau_{\rm f}=\xi/R=\theta\varepsilon\xi\). Since \(\ln(1+y)<y\) for \(y>0\), the frozen wait is longer for every \(\xi\): it ignores the help that the rising voltage is about to give.

The mean of a positive waiting time is the integral of its survival probability. With \(w=e^{\tau/\theta}\), \(d\tau=\theta\,dw/w\),
\[
\langle\tau\rangle=\theta e^{1/\varepsilon}\int_1^\infty\frac{e^{-w/\varepsilon}}{w}\,dw=\theta e^{1/\varepsilon}E_1(1/\varepsilon),\qquad \langle\tau_{\rm f}\rangle=\theta\varepsilon ,
\]
where \(E_1\) is the exponential integral. There are two limits.

- **Slow ramp, \(\varepsilon\ll1\).** Expanding the logarithm, \(\tau=\theta(\varepsilon\xi-\varepsilon^2\xi^2/2+\dots)\). As \(\langle\xi\rangle=1\) and \(\langle\xi^2\rangle=2\), \(\langle\tau\rangle\approx\theta\varepsilon(1-\varepsilon)\). The frozen mean is too long by the fraction \(\varepsilon\).
- **Fast ramp, \(\varepsilon\gg1\).** Here \(E_1(1/\varepsilon)\approx\ln\varepsilon-0.577\). The true mean grows as a logarithm of \(\varepsilon\), the frozen mean in proportion to \(\varepsilon\), and their ratio has no bound.

## Several channels and any waveform

Let the cell be in state \(n\), with exit channels \(j\) of rate \(k_j(n,V(t))\). We assume that the rates depend on the present state and time alone, and that the voltage is prescribed. The total rate is \(R_n(t)=\sum_j k_j\). For a last event at \(t\), the same loss argument gives
\[
S(t')=e^{-\Lambda},\qquad \Lambda(t,t')=\int_t^{t'}R_n(s)\,ds .
\]
The next event time therefore solves
\[
\Lambda(t,t')=\xi .
\]
The probability that the event falls in \(dt'\) and uses channel \(j\) is survival up to \(t'\) times the chance of that channel then, \(S(t')\,k_j(t')\,dt'\). The probability of any event in \(dt'\) is \(S(t')R_n(t')\,dt'\). Dividing,
\[
P(j\,|\,t')=\frac{k_j(n,V(t'))}{R_n(t')} .
\]
The channel must be drawn with the rates at the new time \(t'\), not with those at the last event. The algorithm is:

1. Draw \(\xi=-\ln u\).
2. Solve \(\Lambda(t,t')=\xi\). If the waveform ends with \(\Lambda<\xi\), stop: no further event occurs. This has probability \(e^{-\Lambda_{\rm end}}\).
3. Compute the channel rates at \(t'\), draw the channel, update the state, set \(t=t'\) and repeat.

## Rates for a narrowing gap

Consider an oxide gap that narrows in three hops of length \(a\). State \(n=0,1,2\) counts completed hops, and \(n=3\) is counted as the switched cell. In the example below a gap of 1.25 nm then remains, so "switched" means a narrower gap, not a closed one. Before hop \(n+1\) the gap is \(g_n\) and the mean field is \(V/g_n\). The field that acts on the defect is taken as \(\gamma V/g_n\), with a local-field factor \(\gamma\). A defect of charge \(zq\) travels \(a/2\) to the top of the barrier, so the field does the work
\[
zq\,\frac{\gamma V}{g_n}\,\frac a2=c_n qV,\qquad c_n=\frac{z\gamma a}{2g_n}.
\]
The forward hop sees its barrier \(E_n\) lowered by this work; the return over the same barrier sees it raised:
\[
f_n=\nu e^{-(E_n-c_nqV)/kT},\qquad b_n=\nu e^{-(E_n+c_nqV)/kT}.
\]
Here \(\nu\) is the attempt frequency, and the two wells have equal energy at zero voltage. Using the same \(c_n\) in both directions makes \(f_n/b_n=e^{2c_nqV/kT}\), the detailed-balance ratio for an energy difference \(2c_nqV\). For \(\gamma>1\) this is a simplification that makes return hops too rare. Between equivalent sites the energy should differ only by the charge times the mean potential drop, \(zqaV/g_n=2c_nqV/\gamma\), even if the local field lowers the barrier by more.

State \(n\) has total rate \(f_n+b_{n-1}\), without the second term for \(n=0\). On the ramp \(f_n\propto e^{t/\theta_n}\) and \(b_n\propto e^{-t/\theta_n}\), with
\[
\theta_n=\frac{kT}{c_nq\beta},
\]
so the integral is elementary:
\[
\Lambda=\theta_n\,[f_n(t')-f_n(t)]+\theta_{n-1}\,[b_{n-1}(t)-b_{n-1}(t')].
\]
For \(n>0\) the two time constants differ and the equation has no simple closed solution. But \(\Lambda\) increases with \(t'\), so bisection works. The lower bracket is \(t\). For the upper one, drop the backward channel, which can only reduce \(\Lambda\). The single-hop solution
\[
t_{\rm up}=t+\theta_n\ln\!\left(1+\frac{\xi}{f_n(t)\,\theta_n}\right)
\]
then satisfies \(\Lambda(t,t_{\rm up})\ge\xi\).

## A worked cell

The parameters are rough values for a hafnium-oxide-like cell: \(\nu=10^{13}\ \mathrm{s^{-1}}\), \(a=0.25\) nm, \(z=2\), \(\gamma=6\), \(T=300\) K (\(kT=25.85\) meV) and \(\beta=0.5\) V/s.

| Hop | \(g_n\) (nm) | \(E_n\) (eV) | \(c_n\) | \(\theta_n\) (ms) |
|---|---|---|---|---|
| 1 | 2.00 | 1.30 | 0.750 | 68.9 |
| 2 | 1.75 | 1.38 | 0.857 | 60.3 |
| 3 | 1.50 | 1.49 | 1.000 | 51.7 |

The barriers are chosen to rise so that no single hop dominates. For the first hop, \(c_0=2(6)(0.25)/(2\times2.0)=0.750\) and \(\theta_0=0.02585/(0.750\times0.5)=0.0689\) s. At 0.80 V its barrier is \(1.30-0.750\times0.80=0.70\) eV and \(1/f_0=57.5\) ms, so \(\varepsilon=57.5/68.9=0.83\). The one-hop formulas give these mean waits from three starting voltages:

| Start (V) | \(\varepsilon\) | True (ms) | Frozen (ms) | Ratio |
|---|---|---|---|---|
| 0.70 | 15.2 | 163 | 1046 | 6.4 |
| 0.80 | 0.83 | 36.3 | 57.5 | 1.58 |
| 0.90 | 0.046 | 3.03 | 3.16 | 1.04 |

At 0.90 V the excess is close to \(\varepsilon\); at 0.70 V the slow-ramp estimate has no meaning.

For the full chain there is a deterministic reference. The probabilities \(P_n\) of the unswitched states obey the master equation
\[
\frac{dP_n}{dt}=f_{n-1}P_{n-1}+b_nP_{n+1}-(f_n+b_{n-1})P_n ,
\]
with terms outside the chain omitted and no return from \(n=3\). The mean switching time is \(\int(P_0+P_1+P_2)\,dt\). Integrating with an implicit Runge–Kutta method from 0 V gives a mean switching voltage of 0.8186 V and a standard deviation of 19.1 mV. The event-driven algorithm with 20,000 samples gives 0.8186 V, with a standard error of 0.14 mV, and 19.2 mV.

Backward hops play no part here. In state 1 at 0.80 V the return barrier is \(1.30+0.60=1.90\) eV and the forward one \(1.38-0.69=0.69\) eV. The difference is some 47 times \(kT\). With the smaller energy difference \(2c_nqV/\gamma\) the return barrier would be 0.90 eV, still about \(8\,kT\) above the forward one, and the mean switching voltage stays at 0.8186 V. To see the channel rule at work, set all three barriers to 0.70 eV and keep the rest. Switching then occurs at low voltage, where both directions compete. The master equation gives a mean of 39.6 mV, and simulation with channel rates at the event time gives 39.7 mV. Correct event times combined with channel rates from the previous event give 41.7 mV, about 5% too high. The sign follows from the ramp: older rates belong to a lower voltage, at which the forward share is smaller. The numbers in this low-barrier example depend on the simplified return rates: with the energy difference \(2c_nqV/\gamma\) the master equation would give a mean of 45.4 mV.

## The error for a smooth waveform

The parameter \(\varepsilon\) has a meaning beyond the exponential ramp. Let \(R\), \(R'\) and \(R''\) be the total rate and its time derivatives at the last event. For a rate that changes little during a few waits,
\[
\Lambda=R\tau+\tfrac12R'\tau^2+\dots,\qquad S\approx e^{-R\tau}\left(1-\tfrac12R'\tau^2\right).
\]
Using \(\int_0^\infty\tau^2e^{-R\tau}d\tau=2/R^3\),
\[
\langle\tau\rangle\approx\frac1R-\frac{R'}{R^3}=\frac1R(1-\varepsilon),\qquad \varepsilon=\frac{R'}{R^2}.
\]
For the ramp \(R'=R/\theta\), and the earlier definition returns. To leading order the frozen mean is too long by the fraction \(\varepsilon\) when the rate rises, and too short by \(|\varepsilon|\) when it falls.

The whole distribution is shifted too. With \(y=R\tau\), the frozen and true survival curves differ by \(\varepsilon y^2e^{-y}/2\). The derivative of \(y^2e^{-y}\) is \((2y-y^2)e^{-y}\), which vanishes at \(y=2\), so the largest difference is
\[
2e^{-2}|\varepsilon|\approx0.27\,|\varepsilon| .
\]
For the first hop started at 1.00 V, \(\varepsilon=2.5\times10^{-3}\), and the two survival curves differ by at most \(6.8\times10^{-4}\).

These estimates have conditions. The next term of the integrated rate, \(R''\tau^3/6\), changes the mean by \(-R''/R^4\), since \(\int_0^\infty\tau^3e^{-R\tau}d\tau=6/R^4\). At a voltage peak, where \(R'=0\), this term sets the error. If the rate falls for good, \(\Lambda\) may stay finite; an event may then never occur, and the mean wait is infinite although the local expansion is finite.

A small \(\varepsilon\) at one instant is also not sufficient. Let the cell rest at 0 V and then receive a rectangular pulse of 0.90 V. During the rest \(R'=0\), hence \(\varepsilon=0\). The first-hop rate at 0 V is \(1.45\times10^{-9}\ \mathrm{s^{-1}}\), a mean wait of 21.9 years, so a frozen draw will almost surely jump over the pulse. At 0.90 V the mean wait at constant voltage is 3.16 ms, and a pulse of that length adds one to \(\Lambda\). The true hop probability is \(1-e^{-1}=63\%\). The expansion fails because the rate is not smooth over one wait.

## Frozen rates along the chain

A ramp from 0 V fails in the same way. The frozen chance of a first hop before 1.1 V, reached after 2.2 s, is \(1.45\times10^{-9}\times2.2=3.2\times10^{-9}\). The true cell has almost surely switched by then.

Starting at \(V_s=0.70\) V gives a finite comparison. The master equation gives a mean switching voltage of 0.820 V, slightly above the earlier 0.8186 V because hops below 0.70 V are now excluded. For the frozen scheme, neglect backward hops and measure time \(s\) from the start. The first wait has density \(f_0e^{-f_0s}\), with \(f_0\) frozen at \(V_s\). The second has mean \(1/f_1(s)\). The third is frozen at the time of the second hop, \(s+v\), where \(1/f_2(s+v)=e^{-v/\theta_2}/f_2(s)\). Averaging over \(v\),
\[
\int_0^\infty f_1e^{-f_1v}e^{-v/\theta_2}\,dv=\frac{f_1}{f_1+1/\theta_2},
\]
and the frozen mean switching voltage is
\[
V_s+\beta\left\{\frac1{f_0}+\int_0^\infty f_0e^{-f_0s}\left[\frac1{f_1(s)}+\frac{f_1(s)}{f_1(s)+1/\theta_2}\,\frac1{f_2(s)}\right]ds\right\}.
\]
Numerical quadrature gives 1.26 V, an overshoot of 0.44 V. The first wait alone accounts for \(0.70+0.5\times1.046=1.22\) V. The later waits add only 0.04 V, because they usually begin at a voltage that is already far too high.

## Refreshing the frozen rate

A common-sense repair is to hold the voltage fixed only within steps of width \(\Delta V\). If a drawn wait crosses the end of a step, move to that edge, discard the remainder and draw again with the new rates. Discarding is legitimate because, for an exponential wait,
\[
P(\tau>s+v\,|\,\tau>s)=\frac{e^{-R(s+v)}}{e^{-Rs}}=e^{-Rv}.
\]
Having survived to the edge carries no information about the remaining wait. The scheme thus simulates a staircase voltage without further error, and the question becomes how far the staircase differs from the ramp.

**Midpoint value.** Let each step last \(h=\Delta V/\beta\) and carry the ramp voltage of its middle. For one forward hop put \(x=h/\theta\), and let \(R_k\) be the ramp's rate at the start of step \(k\). The step contributes \(hR_ke^{x/2}\) to the integrated rate, while the ramp contributes \(\theta R_k(e^x-1)=2\theta R_ke^{x/2}\sinh(x/2)\). Their ratio is the same for every step,
\[
\frac{x/2}{\sinh(x/2)}\approx1-\frac{x^2}{24}.
\]
Far above the starting rate \(\Lambda\approx R\theta\), so at the edges the staircase falls short by \(R\theta x^2/24=Rh^2/(24\theta)\).

Inside a step there is a second contribution. At time \(s\) after the edge the staircase has added about \(R_k(1+x/2)s\), and the ramp \(R_k(s+s^2/2\theta)\). The difference is \(R_k(hs-s^2)/(2\theta)\), whose average over the step is
\[
\frac{R_k}{2\theta}\left(\frac{h^2}{2}-\frac{h^2}{3}\right)=\frac{R_kh^2}{12\theta}.
\]
Together the mean excess is \(\delta\Lambda=Rh^2/(12\theta)-Rh^2/(24\theta)=Rh^2/(24\theta)\). The mean time changes by \(-\int S\,\delta\Lambda\,dt\), and \(\int SR\,dt=1\) because the hop eventually occurs. The time shift is \(-h^2/(24\theta)\), and the voltage shift is
\[
\delta V_{\rm mid}\approx-\frac{\Delta V^2}{24\,\beta\theta},\qquad \Delta V\ll\beta\theta .
\]
For the first hop \(\beta\theta_0=34.5\) mV, and 5 mV steps give \(-25/(24\times34.5)=-0.030\) mV.

**Start-of-step value.** This staircase lies \(\Delta V/2\) below the midpoint one at every instant. It is therefore the midpoint staircase of a ramp that lags by \(\Delta V/2\), with its edges displaced by half a step relative to that ramp. For small steps the edge position averages out, and
\[
\delta V_{\rm start}\approx\frac{\Delta V}{2}+\delta V_{\rm mid}.
\]

For the three-hop cell, the master equation on each staircase is solved by matrix exponentials, since its rates are constant within a step. The shifts of the mean switching voltage from 0.8186 V are:

| \(\Delta V\) (mV) | Start value (mV) | Midpoint (mV) |
|---|---|---|
| 10 | 4.86 | −0.14 |
| 20 | 9.45 | −0.55 |
| 50 | 22.3 | −3.5 |
| 100 | 41.1 | −11.2 |

From 10 to 20 mV the midpoint error grows by a factor of 3.9, near the four expected of a second-order error. The start values there equal half a step plus the midpoint shift. At 50 mV that sum would be 21.5 mV, not 22.3 mV. The step is now more than twice the 19 mV spread of switching voltages, so the edge position no longer averages out.

The step should thus be small against \(\beta\theta_n=kT/(c_nq)\), here 26 to 34 mV. In this cell, 10 mV midpoint steps leave a bias equal to the sampling error of 20,000 runs. More runs would reduce the sampling error but not the bias. Solving for the event time removes the bias altogether.

## What the model leaves out

A hafnium-oxide cell that sets somewhat below 1 V in a slow sweep is a reasonable real counterpart, but \(\gamma=6\) is a large local-field factor, chosen to reach that range, so the agreement in voltage is no test of the model. With \(\gamma=1\) the same barriers would give a mean switching voltage of 4.6 V and a field of about 31 MV/cm in the last gap, far above breakdown. Several neglected effects exceed the error of a good time step.

- **Heating.** Take a rough current of 1 µA at the 2.0 nm gap and a thermal resistance of \(10^6\) K/W. Let the current grow as \(e^{2\kappa(g_0-g_n)}\), with \(\kappa=\sqrt{2m\phi}/\hbar\), \(\phi=1\) eV and \(m=0.2\) electron masses. It reaches 9.9 µA before the last hop, where the heating is \(10^6\times0.82\times9.9\times10^{-6}\approx8\) K. Solving the master equation with each state held at its own temperature lowers the mean by about 9 mV.
- **Parallel paths.** If ten independent, identical paths can each switch the cell, its survival probability is the tenth power of that of one path. Integrating this over voltage lowers the mean by 32 mV.
- **Barrier variation.** A change of 0.05 eV in the first barrier moves the voltage for a given first-hop rate by \(0.05/0.75=67\) mV. The mean switching voltage moves less, because the other two hops are unchanged: it rises by 36 mV for a higher first barrier and falls by 13 mV for a lower one. If all three barriers rise by 0.05 eV, it rises by 59 mV. Differences between cells or cycles can thus outweigh the 19 mV of purely random timing.
- **Breakdown.** At the mean switching voltage the field is 4.1 MV/cm in the first gap and 5.5 MV/cm in the last, about 0.9 of a rough breakdown field of 6 MV/cm. Creation of new defects may compete with the hops, and the model omits it.

Temperature of use matters more still. At 85 °C the same master equation gives a mean switching voltage of 0.66 V. At 0 V forward and backward rates over each barrier are equal, \(f_n=b_n=k_n\). The mean time \(\tau_n\) to advance from \(n\) to \(n+1\) obeys \((k_n+k_{n-1})\tau_n=1+k_{n-1}(\tau_{n-1}+\tau_n)\), because a backward hop must first be undone. Hence \(k_n\tau_n=1+k_{n-1}\tau_{n-1}\), which gives \(\tau_0=1/k_0\), \(\tau_1=2/k_1\), \(\tau_2=3/k_2\). Their sum at 85 °C is 9.0 years. This is a mean, whereas a ten-year retention target asks that nearly all cells still be unswitched after ten years. In this model the unswitched state therefore falls well short of such a target.
